# Depletion width at a cylindrical junction edge: a three-function model

## Premises and conventions

I want the depletion width around the curved edge of a shallow n⁺ extension in p-type silicon. My model has one coordinate, three basis functions and one unknown radius.

- The metallurgical junction is a circular cylinder of radius $x_j$, and $r$ is the distance from its axis.
- The n⁺ side, $r<x_j$, is an equipotential. This is the one-sided limit, in which the whole voltage drops on the p side.
- The p side has uniform acceptor density $N$. It is fully depleted for $x_j<r<r_d$ and neutral for $r>r_d$.
- The potential $\phi$ depends on $r$ alone and is zero in the neutral region.
- $V_J=V_{bi}+V$ is the total drop, with $V$ counted positive in reverse bias.
- $\varepsilon$ is the permittivity of silicon, and $q$ is the positive elementary charge.

Because $\phi$ does not depend on the angle, the field has no angular component. I can therefore cut out a quarter sector, bounded above by the wafer surface, and no field crosses the cuts. This sector is my junction edge.

The quantity I am after is $w=r_d-x_j$. I compare it with the planar width at the same drop and doping,

$$W_p=\sqrt{\frac{2\varepsilon V_J}{qN}} .$$

## Three functions and three conditions

I scale lengths by $x_j$ and potentials by $V_0=qNx_j^2/\varepsilon$:

$$x=\frac{r}{x_j},\qquad t=\frac{r_d}{x_j},\qquad \phi=V_0\,\psi(x).$$

The space charge density is $-qN$, so Poisson's equation becomes

$$\frac1x\frac{d}{dx}\left(x\frac{d\psi}{dx}\right)=1 .$$

I expand in the basis $\{1,\ \ln x,\ x^2\}$:

$$\psi=c_0+c_1\ln x+c_2x^2 .$$

The first two functions solve the equation without charge, and the third supplies the charge. Poisson's equation, zero field at $x=t$ and zero potential at $x=t$ give three linear conditions:

$$\begin{pmatrix}0&0&4\\0&1&2t^2\\1&\ln t&t^2\end{pmatrix}\begin{pmatrix}c_0\\c_1\\c_2\end{pmatrix}=\begin{pmatrix}1\\0\\0\end{pmatrix}.$$

The determinant is $-4$, so the solution is unique:

$$c_2=\frac14,\qquad c_1=-\frac{t^2}{2},\qquad c_0=\frac{t^2}{2}\ln t-\frac{t^2}{4}.$$

At the junction, $x=1$, I read off

$$\psi(1)=c_0+c_2=\frac12\left[t^2\ln t-\frac{t^2-1}{2}\right].$$

In physical units this is the general relation between drop and radius:

$$V_{bi}+V=\frac{qN}{2\varepsilon}\left[r_d^2\ln\frac{r_d}{x_j}-\frac{r_d^2-x_j^2}{2}\right].$$

The small basis causes no truncation error, because the three functions satisfy Poisson's equation and both edge conditions identically.

## Solving for the radius

Let $p=W_p/x_j$. Since $V_J=qNW_p^2/2\varepsilon$, the relation reads

$$p^2=t^2\ln t-\frac{t^2-1}{2}.$$

With $y=t^2$ it turns into

$$y\ln y-y+1=2p^2 .$$

I set $z=\ln y-1$, so that $y=e^{1+z}$, and obtain

$$z\,e^{z}=\frac{2p^2-1}{e}.$$

This is the defining equation of the Lambert function. A depleted layer has $y>1$, hence $z>-1$, which selects the principal branch $W_0$. The edge radius is

$$r_d=x_j\exp\left\{\frac12\left[1+W_0\left(\frac{2p^2-1}{e}\right)\right]\right\}.$$

At zero drop, $p=0$ gives $W_0(-1/e)=-1$ and therefore $r_d=x_j$, as it must.

## Why the curved layer is narrower

I can get the sign of the effect without solving for the radius, and for any positive acceptor profile $N(r)$. Gauss's law with zero field at $r_d$ gives a field that points outward, from n⁺ to p:

$$E(r)=\frac{q}{\varepsilon r}\int_r^{r_d}N(s)\,s\,ds .$$

I integrate this from $x_j$ to $r_d$ and exchange the order of integration:

$$V_J=\frac{q}{\varepsilon}\int_{x_j}^{r_d}N(s)\,s\ln\frac{s}{x_j}\,ds .$$

Each ring of charge thus contributes to the drop with a lever arm $s\ln(s/x_j)$. In the planar junction the lever arm is the distance $s-x_j$. The difference of the two vanishes at $s=x_j$ and has the derivative $\ln(s/x_j)$, which is positive for $s>x_j$. The curved layer therefore builds up more voltage per unit of depleted width. If the doping is the same function of distance from the junction in both geometries, a given drop needs a smaller width, so $w<W_p$.

## Two bounds and the first-order width

For uniform doping I can say how much narrower. Let $u=w/x_j=t-1$ and

$$G(u)=(1+u)^2\ln(1+u)-\frac{u^2+2u}{2},\qquad G(u)=p^2 .$$

Differentiating gives

$$G'=2(1+u)\ln(1+u),\qquad G''=2\ln(1+u)+2,\qquad G'''=\frac{2}{1+u}.$$

At $u=0$ both $G$ and $G'$ vanish and $G''=2$. For $u>0$ the third derivative lies between 0 and 2. Integrating three times from zero, I find

$$u^2<G(u)<u^2+\frac{u^3}{3}.$$

The left inequality is $u<p$, which is the planar bound again. The right one gives

$$p<u\sqrt{1+\frac u3}<u+\frac{u^2}{6}<u+\frac{p^2}{6}.$$

Together, for every positive drop,

$$W_p\left(1-\frac{W_p}{6x_j}\right)<w<W_p .$$

The lower bound is also the first-order width. Since $G'''=2+O(u)$, the expansion is $p^2=u^2+u^3/3+O(u^4)$. Its square root is $p=u+u^2/6+O(u^3)$, and inversion yields $u=p-p^2/6+O(p^3)$, or

$$w=W_p\left[1-\frac{W_p}{6x_j}+O\left(\frac{W_p^2}{x_j^2}\right)\right].$$

The expansion parameter is $W_p/x_j$. As a function of $W_p$ the first-order expression has its maximum at $W_p=3x_j$. The width from the full relation keeps growing with the drop, because $G'>0$.

## Numbers for the shallow extension

I take $x_j=$ 20 nm and $N=$ 10¹⁸ cm⁻³. The static dielectric constant of silicon is 11.7, a compiled value listed by the Ioffe Institute for 300 K. For the total drop I use an assumed model value, $V_J=$ 1 V. The widths below are therefore those of the model.

| Quantity | Value |
|---|---|
| Potential scale $V_0$ | 0.619 V |
| Planar width $W_p$ | 36.0 nm |
| Ratio $p=W_p/x_j$ | 1.80 |
| Edge radius $r_d$ | 50.6 nm |
| Cylindrical width $w$ | 30.6 nm |
| First-order width | 25.2 nm |

The curved layer is 15.0 % narrower than the planar one. The first-order formula predicts 30.0 %, so here it overstates the narrowing. This agrees with its role as a lower bound on $w$. Since $p$ exceeds 1, I use the closed form for this extension.

The lever arms show where the effect comes from. The outermost ring sits 30.6 nm from the junction, but its lever arm is $r_d\ln(r_d/x_j)=$ 46.9 nm.

To see the first-order statement emerge, I keep the drop and the doping and enlarge the radius. The three larger radii are assumed.

| $x_j$ (nm) | $W_p/x_j$ | $w$ (nm) | $W_p(1-W_p/6x_j)$ (nm) | shortfall of first order (%) |
|---|---|---|---|---|
| 20 | 1.80 | 30.6 | 25.2 | 17.6 |
| 50 | 0.719 | 33.0 | 31.7 | 3.96 |
| 100 | 0.360 | 34.2 | 33.8 | 1.16 |
| 200 | 0.180 | 35.0 | 34.9 | 0.321 |

The shortfall, taken relative to $w$, decreases down the table, and $w$ moves up toward the planar value.

## Field and capacitance from the same solution

The field at the junction follows from Gauss's law with the depleted area between $x_j$ and $r_d$:

$$E(x_j)=\frac{qN}{2\varepsilon}\,\frac{r_d^2-x_j^2}{x_j}=\frac{qN x_j}{\varepsilon}\left(u+\frac{u^2}{2}\right).$$

The planar field is $qNW_p/\varepsilon=qNx_jp/\varepsilon$. I showed above that $p<u+u^2/6$, so the curved junction has the higher field although its layer is narrower. In the model the two fields are 8.34 × 10⁵ V/cm and 5.56 × 10⁵ V/cm.

The capacitance gives me an independent check on the voltage relation. Per radian and per unit length along the axis, the depletion charge has the magnitude $Q=qN(r_d^2-x_j^2)/2$. Differentiating charge and drop with respect to $r_d$,

$$\frac{dQ}{dr_d}=qNr_d,\qquad \frac{dV_J}{dr_d}=\frac{qN}{\varepsilon}\,r_d\ln\frac{r_d}{x_j},$$

so that

$$\frac{dQ}{dV_J}=\frac{\varepsilon}{\ln(r_d/x_j)} .$$

This is the capacitance per radian of a coaxial capacitor with radii $x_j$ and $r_d$. It is the expected answer, since a small change of bias adds charge at the two edges of the layer. Per unit junction area it equals that of a plane capacitor with spacing $x_j\ln(r_d/x_j)=$ 18.6 nm. That spacing is smaller than $w$ because $\ln(1+u)<u$.

## Consequence for the shared charge in the Yau model

In the Yau construction the gate controls a trapezoid of depletion charge, and source and drain take one triangle each. I use these premises:

- The gate depletion depth equals $W_p$, which is the equal-width convention.
- Source and drain have the same radius and the same drop.
- $L$ is the distance between their metallurgical edges at the surface.

I put the origin at the centre of curvature of the source, on the surface. The metallurgical edge meets the surface at the horizontal distance $x_j$. The circle of radius $r_d$ reaches the depth $W_p$ at the distance $\sqrt{r_d^2-W_p^2}$. The base of the source triangle is therefore

$$\Delta=\sqrt{(x_j+w)^2-W_p^2}-x_j .$$

The trapezoid has the length $L$ at the top and $L-2\Delta$ at the bottom. Its charge per unit channel width has the magnitude $qNW_p(L-\Delta)$, so the shared fraction is $\Delta/L$.

If I give the junction edge the planar width, $w=W_p$, I recover Yau's expression:

$$\Delta_{pl}=x_j\left(\sqrt{1+\frac{2W_p}{x_j}}-1\right).$$

With the cylindrical width, $\Delta$ is smaller, because it increases with $w$ at fixed $W_p$. Inserting $u=p-p^2/6$ and expanding both roots to second order,

$$\frac{\Delta_{pl}}{x_j}=p-\frac{p^2}{2}+\dots,\qquad \frac{\Delta}{x_j}=p-\frac{2p^2}{3}+\dots,$$

which leaves

$$\Delta_{pl}-\Delta=\frac{W_p^2}{6x_j}+\dots$$

To this order the triangle base shrinks by the same length as the depletion width.

For the extension above and an assumed $L=$ 100 nm I get:

| Edge width used | $\Delta$ (nm) | Shared fraction $\Delta/L$ |
|---|---|---|
| planar, $W_p$ | 22.9 | 0.229 |
| cylindrical, $w$ | 15.5 | 0.155 |

The shared charge falls to 0.680 of its planar-width value. For a fixed oxide capacitance per area $C_{ox}$, the threshold lowering from charge sharing is $qNW_p\Delta/(C_{ox}L)$, so it falls by the same factor.

## Range of the triangle construction

The voltage relation holds for any positive drop under the premises at the top. The triangle needs one more condition, $\Delta>0$, which means $r_d^2>x_j^2+W_p^2$. In terms of $y=r_d^2/x_j^2$ this is $y-1>p^2$. Using $2p^2=y\ln y-y+1$, I rewrite it as

$$3(y-1)>y\ln y .$$

The difference of the two sides is zero at $y=1$, rises there and is concave. It therefore has one further zero,

$$y_*=-\frac{3}{W_0(-3e^{-3})}=\text{16.8} ,$$

and the condition holds for $1<y<y_*$. At the limit $p^2=y_*-1$, so the construction requires

$$\frac{W_p}{x_j}<\sqrt{y_*-1}=\text{3.98} .$$

The extension has $y=$ 6.39 and lies inside the range. At its radius and doping the limit corresponds to a total drop of 4.89 V. At the drop used here it corresponds to a radius of 9.05 nm, below which the cylindrical edge leaves no triangle at the depth $W_p$.